Dear colleague,

A norm-conserving pseudopotential obtained by inverting the Hartree--Fock equations need not approach the Coulomb potential of the ion far from the nucleus. In a channel whose orbital lies below the highest occupied one it approaches a constant, and when that constant differs from zero the pseudopotential is non-local at arbitrarily large distances. I shall derive the constant for you in three stages: the decay of the highest orbital, the tail that exchange forces on the deeper ones, and the inversion with its unscreening. Then I draw the consequence for a crystal and put in numbers for a model of the 3p semicore shell of titanium coupled to 4s.

\paragraph{Premises.}
I use non-relativistic theory and atomic units, with lengths in bohr and energies in hartree. The atom has nuclear charge $Z$ and $N$ electrons in shells $b$ of angular momentum $l_b$ and occupation $q_b$. Its orbitals are $u_b(r)Y_{l_bm}/r$, with real radial functions normalised by $\int_0^\infty u_b^2\,dr=1$, and different shells of the same angular momentum are orthogonal. The energy is the Hartree--Fock average over the states of the configuration. I require an open shell to be the sole occupied shell of its angular momentum, so that no off-diagonal Lagrange multipliers are needed. The radial Hartree--Fock equations are then
\begin{equation}\label{hf}
-\frac12u_b''+\left[\frac{l_b(l_b+1)}{2r^2}-\frac Zr+W_b\right]u_b-X_b=\varepsilon_bu_b .
\end{equation}
The interaction terms are built from multipole potentials and angular weights,
\begin{equation}
v^n_{bj}(r)=\int_0^\infty u_b(s)u_j(s)\frac{r_<^n}{r_>^{n+1}}\,ds,\qquad
\Lambda^n_{bj}=\frac12\int_{-1}^1P_{l_b}P_nP_{l_j}\,dt ,
\end{equation}
where $r_<$ and $r_>$ are the smaller and the larger of $r$ and $s$, and the $P_n(t)$ are Legendre polynomials. The weight is positive for $n=|l_b-l_j|,\,|l_b-l_j|+2,\dots,l_b+l_j$ and zero otherwise. In these terms
\begin{equation}\label{W}
W_b=\sum_jq_jv^0_{jj}-v^0_{bb}-(q_b-1)\frac{2l_b+1}{4l_b+1}\sum_{n>0}\Lambda^n_{bb}v^n_{bb},
\end{equation}
\begin{equation}\label{X}
X_b=\sum_{j\ne b}\frac{q_j}{2}\sum_n\Lambda^n_{bj}\,v^n_{bj}\,u_j .
\end{equation}
The potential $W_b$ holds the Hartree repulsion and the exchange within shell $b$, and it multiplies $u_b$. The term $X_b$ is the exchange with the other shells. It contains the other orbitals as factors, and so acts as a source in the equation for $u_b$.

I make three further assumptions. First, one shell $H$ is the highest: $\varepsilon_H<0$, and $\Delta_b=\varepsilon_H-\varepsilon_b>0$ for every other shell. Second, each orbital behaves at large $r$ as a power times an exponential,
\begin{equation}\label{form}
u_b=A_b\,r^{\beta_b}e^{-\kappa_br}f_b(r),\qquad A_b\ne0,\quad\kappa_b>0,
\end{equation}
with $f_b=1+O(r^{-1})$, $f_b'=O(r^{-2})$ and $f_b''=O(r^{-3})$. The exponents are left open, to be fixed by the equations. Third, the highest orbital does not fall off faster than its own energy dictates, that is, $\kappa_H\le\sqrt{-2\varepsilon_H}$.

The channel I follow belongs to a deeper shell $a$ with $l_a\ne l_H$. The lowest multipole that couples it to $H$ has the order $k$ and the moment $M$ given by
\begin{equation}\label{M}
k=|l_a-l_H|\ge1,\qquad M=\int_0^\infty u_au_H\,r^k\,dr ,
\end{equation}
and I assume $M\ne0$.

\paragraph{The equations far from the nucleus.}
Split the integral for $v^n_{bj}$ at $s=r$, and extend its inner part to infinity while subtracting what was added. This gives
\begin{equation}\label{multi}
v^n_{bj}=\frac1{r^{n+1}}\int_0^\infty u_bu_j\,s^n\,ds+\int_r^\infty u_bu_j\left(\frac{r^n}{s^{n+1}}-\frac{s^n}{r^{n+1}}\right)ds .
\end{equation}
By \eqref{form} the second integral is exponentially small, so each potential reduces to its multipole term. In \eqref{W} the monopole moments equal one by normalisation, and the remaining sum starts at $n=2$. Hence
\begin{equation}\label{Wfar}
W_b=\frac{N-1}{r}+O(r^{-3}).
\end{equation}
In \eqref{X} the coefficient of $u_j$ starts at $n=|l_b-l_j|$ and is $O(r^{-|l_b-l_j|-1})$. If $l_b=l_j$, its monopole moment is the overlap of two orthogonal functions and vanishes. Every coefficient in \eqref{X} is therefore also $O(r^{-2})$.

Differentiating \eqref{form} twice gives $u_b''/u_b=\kappa_b^2-2\kappa_b\beta_b/r+O(r^{-2})$. Divide \eqref{hf} by $u_b$, insert this and \eqref{Wfar}, and absorb the centrifugal term in the remainder. With $z=Z-N+1$, the charge that one distant electron sees, the result is
\begin{equation}\label{master}
\frac{X_b}{u_b}=-\varepsilon_b-\frac{\kappa_b^2}{2}+\frac{\kappa_b\beta_b-z}{r}+O(r^{-2}).
\end{equation}
You can read two possibilities from this relation. If $X_b/u_b$ tends to zero, the orbital decays with its own exponent $\sqrt{-2\varepsilon_b}$. If the orbital decays with any other exponent, $X_b/u_b$ tends to a constant different from zero.

\paragraph{The highest orbital.}
Among the finitely many orbitals choose one, $u_j$, that decays most slowly: it has the smallest $\kappa_j$ and, among orbitals sharing that value, the largest $\beta_j$. All ratios $u_b/u_j$ are bounded at large $r$, and the coefficients in \eqref{X} are $O(r^{-2})$, so $X_j/u_j=O(r^{-2})$. The constant and the $1/r$ term of \eqref{master} must then vanish separately, which gives $\kappa_j=\sqrt{-2\varepsilon_j}$ and $\beta_j=z/\kappa_j$. From the choice of $j$ and my third assumption,
\begin{equation}
\sqrt{-2\varepsilon_j}=\kappa_j\le\kappa_H\le\sqrt{-2\varepsilon_H}.
\end{equation}
Thus $\varepsilon_j\ge\varepsilon_H$, and by the first assumption $j$ is $H$. The highest orbital is the slowest to decay. Dropping the index on its exponents, I have
\begin{equation}\label{homo}
\kappa=\sqrt{-2\varepsilon_H},\qquad\beta=\frac z\kappa,\qquad\frac{X_H}{u_H}=O(r^{-2}).
\end{equation}

\paragraph{The deeper orbitals.}
The source $X_a$ contains $u_H$ directly, but it also contains the other orbitals, which may have acquired tails from $u_H$ themselves. To show that these indirect routes are weaker than the direct one, I need a bound on every tail. For $b\ne H$ define
\begin{equation}
d_b=|l_b-l_H|,\qquad w_b=r^{d_b+1}\,\frac{u_b}{u_H}.
\end{equation}
I claim that all the $w_b$ are bounded at large $r$. Multiply \eqref{X} by $r^{d_b+1}/u_H$. The term $j=H$ becomes $O(1)$. A term $j\ne H$ becomes $w_j$ times a factor of order $r^{d_b-d_j-|l_b-l_j|-1}$, and the triangle inequality $d_b\le d_j+|l_b-l_j|$ makes this factor $O(r^{-1})$. Therefore
\begin{equation}\label{bound}
r^{d_b+1}\frac{X_b}{u_H}=O(1)+\sum_{j\ne b,H}O\!\left(\frac{|w_j|}{r}\right).
\end{equation}
Suppose that some $w_b$ is unbounded, and take the one that grows fastest. Its orbital has $\kappa_b=\kappa$, since a smaller exponent is excluded and a larger one would make $w_b$ decay. Then \eqref{master} gives $X_b/u_b\to\Delta_b$, and the left side of \eqref{bound} behaves as $\Delta_bw_b$. The right side is $O(1)+O(|w_b|/r)$, which cannot keep up with an unbounded $\Delta_bw_b$. This contradiction proves the claim.

Now return to shell $a$. With all $w_j$ bounded, the indirect terms in \eqref{bound} are $O(r^{-1})$. In the direct term the multipole $n=k$ leads, and the next allowed one is smaller by $r^{-2}$. Using \eqref{multi} and \eqref{M},
\begin{equation}\label{source}
X_a=\frac{cM}{r^{k+1}}\,u_H\left[1+O(r^{-1})\right],\qquad c=\frac{q_H}{2}\Lambda^k_{aH}>0 .
\end{equation}
By \eqref{master} the ratio $X_a/u_a$ is bounded, so $u_a$ cannot decay faster than its source. This means $\kappa_a\le\kappa$, and since no exponent is smaller than $\kappa$, it means $\kappa_a=\kappa$. Writing $\Delta=\varepsilon_H-\varepsilon_a$, equation \eqref{master} now says that $X_a/u_a=\Delta+O(r^{-1})$, and so
\begin{equation}\label{tail}
u_a=\frac{cM}{\Delta}\,\frac{u_H}{r^{k+1}}\left[1+O(r^{-1})\right].
\end{equation}
The deeper orbital thus decays with the exponent of the highest one. Its own energy enters the amplitude through $\Delta$, and its power is $\beta_a=\beta-k-1$. Putting this power back into \eqref{master} and using $\kappa\beta=z$ gives one more order,
\begin{equation}\label{ratio}
\frac{X_a}{u_a}=\Delta-\frac{(k+1)\kappa}{r}+O(r^{-2}).
\end{equation}
Notice that $M$ has dropped out of this ratio: a weaker coupling makes the source and the tail smaller in the same proportion.

\paragraph{Inversion and unscreening.}
Divide the shells into core and valence. The valence set contains $a$ and $H$, has at most one shell of each angular momentum, and holds $N_v$ electrons, so the ion has the charge $Z_v=Z-N+N_v$. For each valence shell choose a core radius $r_b$ beyond the outermost node of $u_b$. The pseudo-orbital $\tilde u_b$ is nodeless, twice continuously differentiable and proportional to $r^{l_b+1}$ near the origin, and it obeys
\begin{equation}\label{nc}
\tilde u_b=u_b\quad(r\ge r_b),\qquad\int_0^{r_b}\tilde u_b^2\,dr=\int_0^{r_b}u_b^2\,dr .
\end{equation}
The second condition is norm conservation. I write $\tilde W_b$, $\tilde X_b$ and $\tilde M$ for the quantities \eqref{W}, \eqref{X} and \eqref{M} formed from the pseudo-orbitals, with the sums restricted to valence shells.

The ionic pseudopotential $V_b$ of channel $l_b$ is defined by the demand that the pseudo-orbitals solve the Hartree--Fock equations of the valence electrons with the all-electron eigenvalues:
\begin{equation}
-\frac12\tilde u_b''+\left[\frac{l_b(l_b+1)}{2r^2}+V_b+\tilde W_b\right]\tilde u_b-\tilde X_b=\varepsilon_b\tilde u_b .
\end{equation}
Because $\tilde u_b$ has no node, I may divide by it and solve for $V_b$. Inversion gives the screened potential, and unscreening removes the valence interaction from it:
\begin{equation}\label{invert}
V_b^{\rm scr}=\varepsilon_b+\frac{\tilde u_b''}{2\tilde u_b}-\frac{l_b(l_b+1)}{2r^2},\qquad
V_b=V_b^{\rm scr}-\tilde W_b+\frac{\tilde X_b}{\tilde u_b}.
\end{equation}
Beyond the core radii $\tilde u_b=u_b$, and \eqref{hf} turns the screened potential into $-Z/r+W_b-X_b/u_b$. There
\begin{equation}
V_b=-\frac Zr+\left(W_b-\tilde W_b\right)-\frac{X_b-\tilde X_b}{u_b}.
\end{equation}
Norm conservation makes each $\tilde u_b$ normalised, so the argument that led to \eqref{Wfar} gives $\tilde W_b=(N_v-1)/r+O(r^{-3})$. The difference $W_b-\tilde W_b$ then supplies the screening $(N-N_v)/r$ of the core electrons, and
\begin{equation}\label{outer}
V_b=-\frac{Z_v}{r}-\frac{X_b-\tilde X_b}{u_b}+O(r^{-2}).
\end{equation}
For the highest shell both $X_H/u_H$ and $\tilde X_H/u_H$ are $O(r^{-2})$, the second for the same reason as the first. Its channel has the Coulomb tail of the ion,
\begin{equation}\label{VH}
V_H=-\frac{Z_v}{r}+O(r^{-2}).
\end{equation}

For shell $a$ the pseudo-orbitals have the same tails as the true ones, so the bound on the $w_j$ holds for them too, and the direct term again leads. The occupation $q_H$ and the angular weight are unchanged. The moment, however, is an integral over all radii and is now formed from the pseudo-orbitals:
\begin{equation}
\tilde X_a=\frac{c\,u_H}{r^{k+1}}\left[\tilde M+O(r^{-1})\right],\qquad
\frac{\tilde X_a}{X_a}=\frac{\tilde M}{M}+O(r^{-1}).
\end{equation}
Write the exchange term of \eqref{outer} as $(X_a/u_a)(1-\tilde X_a/X_a)$ and insert \eqref{ratio}. This gives
\begin{equation}\label{Va}
V_a=-\frac{Z_v}{r}-\left[\Delta-\frac{(k+1)\kappa}{r}\right]\left(1-\frac{\tilde X_a}{X_a}\right)+O(r^{-2}),
\end{equation}
and its limit is the result I promised you:
\begin{equation}\label{result}
C\equiv\lim_{r\to\infty}V_a(r)=(\varepsilon_a-\varepsilon_H)\left(1-\frac{\tilde M}{M}\right).
\end{equation}
The two terms belong to the two operations in \eqref{invert}. Inversion leaves the constant $-\Delta$ in the screened potential, because it attributes the slow decay of $u_a$ to a potential. Unscreening adds back $\Delta\tilde M/M$, the exchange of the pseudo-atom divided by the same orbital. The two cancel precisely when $\tilde M=M$. The constant is positive for $\tilde M/M>1$ and negative for $\tilde M/M<1$. It does not depend on the signs chosen for the orbitals, since reversing an orbital reverses both moments.

\paragraph{Norm conservation does not fix the moment.}
With $r_c$ the larger of $r_a$ and $r_H$, the first condition in \eqref{nc} gives
\begin{equation}
\tilde M-M=\int_0^{r_c}\left(\tilde u_a\tilde u_H-u_au_H\right)r^k\,dr .
\end{equation}
The potential at infinity is thus set by a difference that arises inside the core. Norm conservation constrains the integral of the square of each orbital, whereas this integral contains a product of two different orbitals and the weight $r^k$.

To see that the constraints are independent, add $\eta\phi$ to $\tilde u_a$, where $\eta$ is small and $\phi$ is a smooth function that vanishes outside a closed interval within $0<r<r_a$ and is orthogonal to $\tilde u_a$. The norm changes at order $\eta^2$. You can restore it by adding, with an amplitude of order $\eta^2$, a second function confined in the same way but not orthogonal to $\tilde u_a$. For small $\eta$ the new pseudo-orbital is still nodeless and satisfies \eqref{nc}, while the moment has changed by
\begin{equation}
\delta\tilde M=\eta\int_0^{r_a}\phi\,\tilde u_H\,r^k\,dr+O(\eta^2).
\end{equation}
Unless $r^k\tilde u_H$ is proportional to $\tilde u_a$ throughout this core, some $\phi$ makes the integral different from zero. The admissible pseudo-orbitals then give a continuous range of values of $C$. To have $C=0$ you must impose $\tilde M=M$ as a further condition.

\paragraph{What the constant does in a crystal.}
Take a pseudo-atom with the two valence shells $a$ and $H$, and assign $V_H$ to all channels other than $l_a$. With $\hat P_{l_a}$ the projector on angular momentum $l_a$ about the nucleus, the pseudopotential operator is
\begin{equation}
\hat V=V_H(r)+\left[V_a(r)-V_H(r)\right]\hat P_{l_a}.
\end{equation}
By \eqref{VH} and \eqref{result} the bracket tends to $C$. A shift of the energy zero moves both channels together and cannot remove it. Nor would you detect it by checking the eigenvalues of the reference atom, which are reproduced by construction whatever $C$ is.

Consider instead a smooth, non-negative, spherical wave packet $\psi$ of finite extent, centred at a large distance $R$ from the ion. Let $x_3$ run along the line from the ion to the packet, and $x_1,x_2$ across it. To leading order in $1/R$, the solid angle within the packet is $d\Omega=dx_1dx_2/R^2$, the radial measure is $R^2dx_3$, and the spherical harmonics are constant. With $\sum_m|Y_{lm}|^2=(2l+1)/4\pi$, the weight of the packet in channel $l$ is
\begin{equation}
\langle\psi|\hat P_l|\psi\rangle=\sum_m\int r^2dr\left|\int Y_{lm}^*\psi\,d\Omega\right|^2\simeq\frac{(2l+1)S}{4\pi R^2},
\end{equation}
where $S=\int dx_3\,(\iint\psi\,dx_1dx_2)^2$ is positive. A crystal with $n_0$ ions per unit volume has $4\pi n_0R^2dR$ of them in a distant layer of thickness $dR$. The non-local energy of the packet, summed over ions out to a large radius $R_{\max}$, therefore grows as
\begin{equation}
E_{\rm nl}\simeq(2l_a+1)\,n_0\,S\,C\,R_{\max}.
\end{equation}
For $C\ne0$ this sum has no limit in an infinite crystal.

\paragraph{A model of titanium: 3p coupled to 4s.}
I take a neutral atom with a full 4s shell as $H$ and a full 3p shell as $a$, and label them $s$ and $p$. All other electrons, 3d included, count as a spherical core charge whose exchange with these two shells is left out. Then $z=1$, $Z_v=N_v=8$, $k=1$, $\Lambda^1_{ps}=1/3$ and $c=1/3$. Every parameter below is an assumed round value, so the results belong to this model and are not data on titanium. Lengths are in bohr.

The assumed energies are $\varepsilon_s=-0.22$ and $\varepsilon_p=-1.8$ hartree, so that $\Delta=1.58$ hartree, $\kappa=0.663$ and $\beta=1.51$. By \eqref{tail} the 3p orbital decays with this $\kappa$, in place of its own exponent $\sqrt{-2\varepsilon_p}=1.90$.

The expansion \eqref{outer} needs no more of the all-electron equation than its large-distance form \eqref{master}. I therefore prescribe the two orbitals in closed form and make them obey \eqref{master}. For 4s I take
\begin{equation}
u_s=A\,r(r-\rho_1)(r-\rho_2)(r-\rho_3)(r+\rho_0)^{\beta-4}e^{-\kappa r},
\end{equation}
with assumed nodes $\rho_1=0.1$, $\rho_2=0.4$, $\rho_3=1.2$ and an assumed $\rho_0=0.2$. It has the exponents \eqref{homo}, and normalisation gives $A=1.68$. For 3p I add the exchange tail to a compact part $\chi$ with one node:
\begin{equation}
u_p=B\chi+\frac{cM}{\Delta}\,h\,u_s,\qquad
\chi=r^2(r-\rho_4)e^{-\zeta r},\qquad
h=\frac{r\,(r+2\kappa/\Delta)}{r^4+\rho_5^4},
\end{equation}
with the assumed values $\rho_4=0.3$, $\zeta=3.5$ per bohr and $\rho_5=2$. Since $\zeta>\kappa$, the second term dominates at large $r$. There $h\simeq r^{-2}[1+2\kappa/(\Delta r)]$, so $X_p/u_p=\Delta-2\kappa/r+O(r^{-2})$, as \eqref{ratio} requires. The moment appears in its own integrand, and inserting $u_p$ in \eqref{M} gives a linear equation with the solution
\begin{equation}
M=\frac{B\int_0^\infty\chi\,u_s\,r\,dr}{1-(c/\Delta)\int_0^\infty h\,u_s^2\,r\,dr}.
\end{equation}
Thus $u_p$ is proportional to $B$, and normalisation gives $B=50.5$.

For the pseudo-orbitals I assume core radii $r_p=1.5$ and $r_s=2.5$, and inside them the nodeless form
\begin{equation}
\tilde u_b=u_b(r_b)\,x^{l_b+1}\exp\left(t_1y+t_2y^2+t_3y^3\right),\qquad x=\frac r{r_b},\quad y=1-x^2 .
\end{equation}
The value matches at $r_b$ by construction. With $L=u_b'/u_b$ and its derivative $L'$ taken at $r_b$, matching the first two derivatives gives
\begin{equation}
t_1=\frac{l_b+1-r_bL}{2},\qquad t_2=\frac{r_b^2L'-r_bL+2(l_b+1)}{8}.
\end{equation}
The core norm rises monotonically from zero to infinity with $t_3$, so norm conservation has a unique solution. It is $t_3=-0.138$ for 3p and $t_3=-1.29$ for 4s. Integration then gives the following norms and dipole moments.
\begin{center}
\begin{tabular}{lcc}
 & all-electron & pseudo\\
\hline
3p norm inside $r_p$ & 0.843 & 0.843\\
4s norm inside $r_s$ & 0.102 & 0.102\\
moment (bohr) & 0.232 & 0.313
\end{tabular}
\end{center}
The norms agree, but the moment has grown in the ratio $\tilde M/M=1.35$. Equation \eqref{result} then gives the repulsive constant
\begin{equation}
C=0.555\ \mathrm{hartree}=15.1\ \mathrm{eV}.
\end{equation}

You can check this against the inversion \eqref{invert} itself. I keep the multipole term of \eqref{multi} for each potential, so that $\tilde W_s=7/r$ and $\tilde W_p=7/r-2Q/(5r^3)$ with $Q=\int_0^\infty\tilde u_p^2r^2dr=1.40$ bohr$^2$, while $\tilde X_s=\tilde Mu_p/r^2$ and $\tilde X_p=\tilde Mu_s/(3r^2)$. In this model $\tilde X_p/X_p$ equals $\tilde M/M$ up to exponentially small terms, so \eqref{Va} also predicts the approach to the limit:
\begin{equation}\label{approach}
V_p+\frac{Z_v}{r}=C+\frac{2\kappa}{r}\left(1-\frac{\tilde M}{M}\right)+O(r^{-2}).
\end{equation}
The table gives, in eV, the two directly inverted potentials with the Coulomb part removed, and the first two terms of \eqref{approach}.
\begin{center}
\begin{tabular}{cccc}
$r$ (bohr) & $V_s+Z_v/r$ & $V_p+Z_v/r$ & Eq.~\eqref{approach}\\
\hline
10 & $-0.286$ & $13.77$ & $13.83$\\
20 & $-0.073$ & $14.46$ & $14.47$\\
50 & $-0.012$ & $14.85$ & $14.85$\\
100 & $-0.003$ & $14.98$ & $14.98$
\end{tabular}
\end{center}
The 4s channel of the model settles on the Coulomb potential of the ion, while the 3p channel settles 15.1 eV above it.